**Current-driven transverse wall in a round nanowire: velocity, turning rate and limits**

The program tests the wall velocity V = u(1 + αβ)/(1 + α²) and the turning rate s(β − α)u/[(1 + α²)Δ], where u is the spin-drift velocity, α the damping, β the nonadiabaticity, Δ the wall width, and s = +1 or −1 for a head-to-head or tail-to-tail wall. It integrates the full one-dimensional equation of motion from a wall at rest and asserts agreement with both formulas in six cases; the printed values of V/u agree within about 0.0002. With a weak uniaxial angular energy it asserts the pinned-angle and turning regimes, and with a cubic one the turning regime. Turning is tested within 3%, since the formula neglects changes of the wall profile. For another axially symmetric profile it asserts the law with the shape factor q, which the output separates from the ideal law. It also asserts the stability limit of the domains, the angular energies, the demagnetizing factors and the heat-flow formula. For a 10 nm bcc-Fe wire with rough material values and an assumed β = 2α, the output gives V of about 27 m/s at 2×10¹² A/m². Without thermal motion and with the local wall width, cubic anisotropy alone or a 0.2 nm difference between diameters alone restores a critical drive of about 8 to 9 m/s and shifts the mean velocity by 4 to 5%; the two together shift it more.

## Verification by program

```python
"""
Result under test: a transverse domain wall in a round wire (no transverse
anisotropy, no pinning) driven by current moves at
    V = u (1 + alpha beta) / (1 + alpha^2)
and turns at dphi/dt = s (beta - alpha) u / ((1 + alpha^2) Delta).
alpha: damping, beta: nonadiabaticity, u: spin-drift velocity (electron flow),
Delta = sqrt(A/K): wall width, s = +1 head-to-head, -1 tail-to-tail.
Simulations use length unit Delta and time unit Ms/(2 gamma K).
k_perp, k_cubic, k_axial: extra anisotropies divided by K, with energies
k_perp mz^2, k_cubic (mx^2 my^2 + my^2 mz^2 + mz^2 mx^2), k_axial (1-mx^2)^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import ive, kve, j1


def cross(a, b):
    c = np.empty_like(a)
    c[0] = a[1] * b[2] - a[2] * b[1]
    c[1] = a[2] * b[0] - a[0] * b[2]
    c[2] = a[0] * b[1] - a[1] * b[0]
    return c


def llg_rate(m, dx, alpha, beta, u, k_perp=0.0, k_cubic=0.0, k_axial=0.0):
    """dm/dt of the full equation of motion; m has shape (3, cases, points)."""
    left, right = m[..., :1], m[..., -1:]
    p = np.concatenate((left, left, m, right, right), axis=-1)
    a, b, c, d, e = (p[..., :-4], p[..., 1:-3], p[..., 2:-2],
                     p[..., 3:-1], p[..., 4:])
    slope = (a - e + 8 * (d - b)) / (12 * dx)
    field = (16 * (b + d) - a - e - 30 * c) / (12 * dx**2)
    field[0] += m[0] * (1 + 2 * k_axial * (1 - m[0]**2))
    field[2] -= k_perp * m[2]
    field -= k_cubic * m * (1 - m * m)
    torque = cross(m, beta * u * slope - field) - u * slope
    return (torque + alpha * cross(m, torque)) / (1 + alpha**2)


def simulate(cases, x_min, x_max, dx, duration):
    """Rows: alpha, beta, u, k_perp, k_cubic, k_axial, s. Wall at rest at t=0."""
    table = np.array(cases, float)
    pars = [table[:, i:i + 1] for i in range(6)]
    s = table[:, 6:7]
    x = np.arange(x_min, x_max, dx)
    m = np.array([-s * np.tanh(x), np.ones_like(s) / np.cosh(x),
                  np.zeros_like(s) * x])
    steps = int(np.ceil(duration / (0.4 * dx**2)))
    dt = duration / steps
    position = np.empty((steps + 1, len(table)))
    angle = np.empty_like(position)
    for n in range(steps + 1):
        position[n] = 0.5 * dx * s[:, 0] * m[0].sum(axis=-1)
        angle[n] = np.arctan2(m[2].sum(axis=-1), m[1].sum(axis=-1))
        if n == steps:
            break
        r1 = llg_rate(m, dx, *pars)
        r2 = llg_rate(m + 0.5 * dt * r1, dx, *pars)
        r3 = llg_rate(m + 0.5 * dt * r2, dx, *pars)
        r4 = llg_rate(m + dt * r3, dx, *pars)
        m = m + dt / 6 * (r1 + 2 * r2 + 2 * r3 + r4)
        m /= np.sqrt((m * m).sum(axis=0))
    return np.linspace(0, duration, steps + 1), position, np.unwrap(angle, axis=0)


def ideal_speed(u, alpha, beta):
    return u * (1 + alpha * beta) / (1 + alpha**2)


def mean_speed(u, u_crit, alpha, beta):
    """Mean speed when an angular energy gives the critical drive u_crit."""
    if u <= u_crit:
        return beta * u / alpha
    root = np.sqrt(1 - (u_crit / u)**2)
    return beta * u / alpha - (beta - alpha) * u * root / (alpha * (1 + alpha**2))


# ---- Ideal wire: full simulation against the closed formulas ----
ideal_cases = [(0.1, 0.0, 0.02, 0, 0, 0, 1), (0.1, 0.0, 0.5, 0, 0, 0, 1),
               (0.3, 0.1, 1.5, 0, 0, 0, 1), (0.1, 0.1, 1.0, 0, 0, 0, 1),
               (0.5, 1.5, 0.8, 0, 0, 0, 1), (0.5, 1.5, 0.8, 0, 0, 0, -1)]
t, pos, ang = simulate(ideal_cases, -12, 45, 0.2, 20.0)
print("Ideal wire, simulated and formula (u in units 2 gamma K Delta/Ms)")
for i, (al, be, u, _, _, _, s) in enumerate(ideal_cases):
    v_sim = (pos[-1, i] - pos[0, i]) / t[-1]
    w_sim = (ang[-1, i] - ang[0, i]) / t[-1]
    v_formula = ideal_speed(u, al, be)
    assert abs(v_sim - v_formula) < 1e-3 * u
    assert abs(w_sim - s * (be - al) * u / (1 + al**2)) < 2e-3 * u
    print(f" alpha {al} beta {be} u {u} s {s:+d}: V/u {v_sim/u:.4f}, {v_formula/u:.4f}")

# ---- Broken axial symmetry: pinned angle and running angle ----
broken_cases = [(0.5, 0.0, 0.05, 0.2, 0, 0, 1), (0.5, 1.0, 0.05, 0.2, 0, 0, 1),
                (0.5, 0.0, 0.20, 0.2, 0, 0, 1), (0.5, 1.0, 0.20, 0.2, 0, 0, 1),
                (0.5, 0.0, 0.10, 0, 0.3, 0, 1)]
t, pos, ang = simulate(broken_cases, -12, 36, 0.25, 90.0)
print("Broken symmetry, V/u simulated and formula")
for i, (al, be, u, kp, kc, _, _) in enumerate(broken_cases):
    u_crit = (kp / 2 + kc / 6) * al / abs(be - al)
    expected = mean_speed(u, u_crit, al, be)
    if u < u_crit:
        start = np.searchsorted(t, 80.0)
        v_sim = (pos[-1, i] - pos[start, i]) / (t[-1] - t[start])
        assert abs(v_sim - expected) < 2e-3
    else:
        start = np.searchsorted(t, 20.0)
        advance = np.abs(ang[start:, i] - ang[start, i])
        period = np.pi if kp > 0 else np.pi / 2
        assert advance[-1] > period
        t_end = np.interp(period, advance, t[start:])
        v_sim = (np.interp(t_end, t, pos[:, i]) - pos[start, i]) / (t_end - t[start])
        assert abs(v_sim / expected - 1) < 0.03  # formula keeps the width rigid
    print(f" beta {be} u/u_c {u/u_crit:.2f} {'cubic' if kc else 'uniaxial'}: "
          f"{abs(v_sim/u):.3f}, {expected/u:.3f}")

# ---- Another axially symmetric profile: the shape factor q ----
k_ax = 3.0
int_sin2 = quad(lambda th: np.sin(th) / np.sqrt(1 + k_ax * np.sin(th)**2), 0, np.pi)[0]
int_slope2 = quad(lambda th: np.sin(th) * np.sqrt(1 + k_ax * np.sin(th)**2), 0, np.pi)[0]
q_shape = int_sin2 * int_slope2 / 4
assert q_shape > 1
profile_cases = [(1.0, 0.0, 0.05, 0, 0, k_ax, 1), (1.0, 2.0, 0.05, 0, 0, k_ax, 1)]
t, pos, ang = simulate(profile_cases, -10, 12, 0.125, 24.0)
half = len(t) // 2
print(f"Other wall profile: shape factor q = {q_shape:.4f}")
for i, (al, be, u, _, _, _, _) in enumerate(profile_cases):
    v_ratio = (pos[-1, i] - pos[half, i]) / (t[-1] - t[half]) / u
    with_q = (1 + al * be * q_shape) / (1 + al**2 * q_shape)
    print(f" alpha {al} beta {be}: V/u simulated {v_ratio:.4f}, with q {with_q:.4f},"
          f" ideal {ideal_speed(1.0, al, be):.4f}")
    assert abs(v_ratio - with_q) < 2e-3

# ---- Upper limit: growth of small spirals in a uniform domain ----
wave = np.linspace(-3, 3, 121)[:, None]
xs = 0.05 * np.arange(-4, 5)
spiral = 1e-4 * np.exp(1j * wave * xs)
domain = np.array([np.ones_like(spiral.real), spiral.real, spiral.imag])
for al, be in ((0.3, 0.1), (0.1, 0.25)):
    limit = 2 * al / abs(al - be)
    for factor, unstable in ((0.98, False), (1.02, True)):
        rate = llg_rate(domain, 0.05, al, be, factor * limit)
        growth = ((rate[1] + 1j * rate[2]) / spiral).real[:, 4].max()
        assert (growth > 0) == unstable

# ---- Worked example: bcc-Fe wire, rough typical values ----
Ms, A_ex, K1 = 1.7e6, 2.0e-11, 4.8e4          # A/m, J/m, J/m^3
alpha, beta, P, j = 0.005, 0.010, 0.4, 2.0e12  # -, -, -, A/m^2
diameter, T_use = 10e-9, 300.0                # m, K
rho, k_sio2, r_sink = 3e-7, 1.4, 100e-9       # ohm m, W/(m K), m
muB = const.physical_constants["Bohr magneton"][0]
gamma = 2 * muB / const.hbar
radius = diameter / 2
area = np.pi * radius**2
K = const.mu_0 * Ms**2 / 4
Delta = np.sqrt(A_ex / K)
u = muB * P * j / (const.e * Ms)
V = ideal_speed(u, alpha, beta)
omega = (beta - alpha) * u / ((1 + alpha**2) * Delta)
pitch = 2 * np.pi * Delta * (1 + alpha * beta) / abs(beta - alpha)
assert abs(pitch / (V * 2 * np.pi / omega) - 1) < 1e-12
ratio = alpha / abs(beta - alpha)
u_domain = ratio * 4 * gamma * np.sqrt(A_ex * K) / Ms

# Neglected angular energies: cubic crystal term and out-of-round section
u_cubic = ratio * gamma * Delta * K1 / (3 * Ms)
d_diff = 0.2e-9
K_perp = 0.5 * const.mu_0 * Ms**2 * d_diff / (2 * diameter)
u_oval = ratio * gamma * Delta * K_perp / Ms
d_diff_stop = d_diff * u / u_oval


def demag_ellipse(a, b):
    """Demagnetizing factor along semi-axis a of a long elliptic cylinder."""
    return a * b / 2 * quad(lambda s: (s + a * a)**-1.5 * (s + b * b)**-0.5,
                            0, np.inf)[0]


semi_a, semi_b = 1 + d_diff / (2 * diameter), 1 - d_diff / (2 * diameter)
difference = demag_ellipse(semi_b, semi_a) - demag_ellipse(semi_a, semi_b)
assert abs(difference / (d_diff / (2 * diameter)) - 1) < 1e-4

z_grid = np.linspace(-20, 20, 2001)


def wall_energy(phi, cubic):
    """Anisotropy energy per area, summed over the wall profile."""
    mx, mp = -np.tanh(z_grid), 1 / np.cosh(z_grid)
    my, mz = mp * np.cos(phi), mp * np.sin(phi)
    if cubic:
        density = K1 * (mx**2 * my**2 + my**2 * mz**2 + mz**2 * mx**2)
    else:
        density = K_perp * mz**2
    return Delta * density.sum() * (z_grid[1] - z_grid[0])


for cubic, predicted in ((True, u_cubic), (False, u_oval)):
    angles = np.linspace(0, np.pi, 721)
    sigma = np.array([wall_energy(ph, cubic) for ph in angles])
    steepest = np.abs(np.gradient(sigma, angles)).max()
    assert abs(ratio * gamma * steepest / (2 * Ms) / predicted - 1) < 1e-3
barrier = K1 * Delta / 3 * area
barrier_sum = (wall_energy(np.pi / 4, True) - wall_energy(0, True)) * area
assert abs(barrier / barrier_sum - 1) < 1e-6


# Nonlocal magnetostatics for magnetization uniform over the section
def demag_transverse(z):
    return ive(1, z) * kve(1, z)


for z in (0.5, 2.0):
    direct = quad(lambda q: 2 * j1(q)**2 / q * z**2 / (z**2 + q**2),
                  0, 200, limit=800)[0]
    assert abs(direct - (1 - 2 * demag_transverse(z))) < 1e-5


def total_energy(width, r):
    def integrand(s):
        n = demag_transverse(s * r / width)
        return ((1 - 2 * n) / np.sinh(np.pi * s / 2)**2
                + n / np.cosh(np.pi * s / 2)**2)
    integral = quad(integrand, 1e-4, 20, limit=300)[0]
    return 2 * A_ex / width + 0.5 * const.mu_0 * Ms**2 * np.pi * width * integral


def best_width(r):
    found = minimize_scalar(lambda w: total_energy(w * Delta, r) / (K * Delta),
                            bounds=(0.3, 6), method="bounded")
    return found.x * Delta


assert abs(best_width(0.02 * Delta) / Delta - 1) < 0.01
Delta_nonlocal = best_width(radius)

# Heating through the oxide, and the field of the current itself
heating = rho * j**2 * radius**2 / (2 * k_sio2) * np.log(r_sink / radius)
heat_quad = quad(lambda r: rho * j**2 * area / (2 * np.pi * r * k_sio2),
                 radius, r_sink)[0]
assert abs(heating / heat_quad - 1) < 1e-6
oersted = const.mu_0 * j * radius / 2

print("bcc-Fe wire along [001], rough inputs")
print(f" Ms {Ms/1e6:.2f} MA/m, A {A_ex*1e12:.0f} pJ/m, K1 {K1/1e3:.0f} kJ/m3")
print(f" alpha {alpha}, beta {beta}, P {P}, j {j:.1e} A/m2")
print(f" diameter {diameter*1e9:.0f} nm, temperature {T_use:.0f} K")
print(f" resistivity {rho*1e8:.0f} uohm cm, SiO2 {k_sio2} W/(m K)")
print(f" heat sink radius {r_sink*1e9:.0f} nm")
print(f"Shape anisotropy K = {K/1e3:.0f} kJ/m3")
print(f"Wall width Delta = {Delta*1e9:.2f} nm")
print(f"Drift velocity u = {u:.3f} m/s")
print(f"Wall velocity V = {V:.3f} m/s")
print(f"V/u - 1 = {V/u-1:.2e}")
print(f"Turning frequency = {omega/(2*np.pi)/1e6:.2f} MHz")
print(f"Time per full turn = {2*np.pi/omega*1e9:.0f} ns")
print(f"Distance per full turn = {pitch*1e6:.2f} um")
print(f"Domain stability limit on u (local magnetostatics) = {u_domain:.0f} m/s")
print("Neglected effects")
print(f" cubic: critical u = {u_cubic:.2f} m/s, j = {j*u_cubic/u:.2e} A/m2")
print(f" cubic: mean V at chosen j = {mean_speed(u, u_cubic, alpha, beta):.2f} m/s")
print(f" cubic barrier / kT = {barrier/(const.k*T_use):.2f}")
print(f" diameters differing by {d_diff*1e9:.1f} nm: K_perp = {K_perp/1e3:.1f} kJ/m3")
print(f"  critical u = {u_oval:.2f} m/s, j = {j*u_oval/u:.2e} A/m2")
print(f"  mean V at chosen j = {mean_speed(u, u_oval, alpha, beta):.2f} m/s")
print(f" diameter difference with critical u = u: {d_diff_stop*1e9:.2f} nm")
print(f" wall width with nonlocal magnetostatics = {Delta_nonlocal*1e9:.2f} nm")
print(f" Joule heating = {heating:.0f} K")
print(f" Oersted field at surface = {oersted*1e3:.1f} mT")
print(f" anisotropy field 2K/Ms = {2*K/Ms*1e3:.0f} mT")
print("success")
```

Output:

```
Ideal wire, simulated and formula (u in units 2 gamma K Delta/Ms)
 alpha 0.1 beta 0.0 u 0.02 s +1: V/u 0.9899, 0.9901
 alpha 0.1 beta 0.0 u 0.5 s +1: V/u 0.9899, 0.9901
 alpha 0.3 beta 0.1 u 1.5 s +1: V/u 0.9448, 0.9450
 alpha 0.1 beta 0.1 u 1.0 s +1: V/u 0.9998, 1.0000
 alpha 0.5 beta 1.5 u 0.8 s +1: V/u 1.3998, 1.4000
 alpha 0.5 beta 1.5 u 0.8 s -1: V/u 1.3998, 1.4000
Broken symmetry, V/u simulated and formula
 beta 0.0 u/u_c 0.50 uniaxial: 0.002, 0.000
 beta 1.0 u/u_c 0.50 uniaxial: 1.997, 2.000
 beta 0.0 u/u_c 2.00 uniaxial: 0.701, 0.693
 beta 1.0 u/u_c 2.00 uniaxial: 1.298, 1.307
 beta 0.0 u/u_c 2.00 cubic: 0.701, 0.693
Other wall profile: shape factor q = 1.0334
 alpha 1.0 beta 0.0: V/u simulated 0.4915, with q 0.4918, ideal 0.5000
 alpha 1.0 beta 2.0: V/u simulated 1.5076, with q 1.5082, ideal 1.5000
bcc-Fe wire along [001], rough inputs
 Ms 1.70 MA/m, A 20 pJ/m, K1 48 kJ/m3
 alpha 0.005, beta 0.01, P 0.4, j 2.0e+12 A/m2
 diameter 10 nm, temperature 300 K
 resistivity 30 uohm cm, SiO2 1.4 W/(m K)
 heat sink radius 100 nm
Shape anisotropy K = 908 kJ/m3
Wall width Delta = 4.69 nm
Drift velocity u = 27.239 m/s
Wall velocity V = 27.240 m/s
V/u - 1 = 2.50e-05
Turning frequency = 4.62 MHz
Time per full turn = 217 ns
Distance per full turn = 5.90 um
Domain stability limit on u (local magnetostatics) = 1763 m/s
Neglected effects
 cubic: critical u = 7.77 m/s, j = 5.70e+11 A/m2
 cubic: mean V at chosen j = 28.37 m/s
 cubic barrier / kT = 1.42
 diameters differing by 0.2 nm: K_perp = 18.2 kJ/m3
  critical u = 8.82 m/s, j = 6.47e+11 A/m2
  mean V at chosen j = 28.71 m/s
 diameter difference with critical u = u: 0.62 nm
 wall width with nonlocal magnetostatics = 5.65 nm
 Joule heating = 32 K
 Oersted field at surface = 6.3 mT
 anisotropy field 2K/Ms = 1068 mT
success
```
